# Free-Electron Quantum-Oscillation Frequency of Copper and the Measured Belly Orbit: a program that tests the result

```python
"""
Result under test: free electrons at the density of copper (fcc, one per atom)
give the quantum-oscillation frequency F = hbar*kF^2/(2e), near 61 kT.
The rough measured [111] belly value, 58 kT, is lower. At fixed Fermi volume
this is a matter of shape: a distortion of angular order l changes the belly
area in proportion to P_l(0) times its value along [111].
Symbols: a cubic edge, n electron density, kF Fermi wavenumber, EF Fermi energy,
B magnetic field, K4 and K6 cubic harmonics scaled to 1 along [111].
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_legendre

hbar, e, me, kB = sc.hbar, sc.e, sc.m_e, sc.k

# Rough inputs for copper
a = 0.361e-9
F_measured = 58e3
B = 10.0
mass_ratio = 1.4
mean_free_path = 40e-9
contraction = 0.003
gap = 5.0 * e

n = 4 / a**3
kF = (3 * np.pi**2 * n) ** (1 / 3)
EF = hbar**2 * kF**2 / (2 * me)
F = hbar * kF**2 / (2 * e)

# Count plane waves in a periodic box of 40 x 40 x 40 cubic cells
cells = 40
radius = kF * cells * a / (2 * np.pi)
m = np.arange(-int(radius) - 1, int(radius) + 2)
m2 = m**2
inside = (m2[:, None, None] + m2[None, :, None] + m2[None, None, :]) <= radius**2
count_ratio = 2 * inside.sum() / (4 * cells**3)
assert abs(count_ratio - 1) < 0.01  # finite-box surface fluctuation

# Area quantization on non-circular orbits: square lattice, flux 1/q per cell
q = 200
H = np.diag(-2 * np.cos(2 * np.pi * np.arange(q) / q))
for j in range(q):
    H[j, (j + 1) % q] -= 1
    H[(j + 1) % q, j] -= 1
levels = np.linalg.eigvalsh(H)


def lattice_orbit_area(energy):
    """Area of the closed orbit -2cos(kx)-2cos(ky)=energy, lattice edge 1."""
    kx_max = np.arccos(-energy / 2 - 1)

    def height(t):
        kx = kx_max * np.sin(t)
        c = np.clip(-energy / 2 - np.cos(kx), -1, 1)
        return np.arccos(c) * kx_max * np.cos(t)

    return 4 * quad(height, 0, np.pi / 2)[0]


orbit_error = 0.0
for j in (0, 1, 5, 10, 20, 30):
    quanta = lattice_orbit_area(levels[j]) * q / (4 * np.pi**2)
    orbit_error = max(orbit_error, abs(quanta - (j + 0.5)))
assert orbit_error < 5e-3  # next semiclassical order is proportional to flux

# Frequency from explicit Landau levels at fixed Fermi energy
# Very high fields keep the number of levels small
inv_B = np.linspace(1 / 1000, 1 / 500, 6000)
fields = 1 / inv_B
density = np.zeros_like(fields)
for j in range(140):
    left = EF - hbar * e * fields / me * (j + 0.5)
    kz = np.sqrt(2 * me * np.maximum(left, 0)) / hbar
    density += e * fields / (np.pi * hbar) * kz / np.pi
signal = density / n - 1
assert np.max(np.abs(signal)) < 0.01
weighted = signal * np.hanning(len(signal))


def spectral_power(freq):
    return abs(np.sum(weighted * np.exp(2j * np.pi * freq * inv_B)))


scan = np.arange(30e3, 90e3, 100.0)
start = scan[np.argmax([spectral_power(f) for f in scan])]
F_levels = minimize_scalar(lambda f: -spectral_power(f), method="bounded",
                           bounds=(start - 300, start + 300)).x
assert abs(F_levels / F - 1) < 2e-3

# Zone face: distance from the zone centre to L
zone_L = np.sqrt(3) * np.pi / a
assert kF < zone_L

# Directions on the unit sphere and on the circle normal to [111]
u, wu = np.polynomial.legendre.leggauss(40)
phi = 2 * np.pi * np.arange(80) / 80
s = np.sqrt(1 - u**2)
sphere = np.array([s[:, None] * np.cos(phi), s[:, None] * np.sin(phi),
                   u[:, None] * np.ones(80)])
e1 = np.array([1, -1, 0]) / np.sqrt(2)
e2 = np.array([1, 1, -2]) / np.sqrt(6)
ring_phi = 2 * np.pi * np.arange(180) / 180
ring = np.outer(e1, np.cos(ring_phi)) + np.outer(e2, np.sin(ring_phi))
d111 = np.ones(3) / np.sqrt(3)
d110 = np.array([1, 1, 0]) / np.sqrt(2)
d100 = np.array([1.0, 0, 0])


def sphere_mean(values):
    return np.sum(wu * values.mean(axis=1)) / 2


def raw4(d):
    return d[0]**4 + d[1]**4 + d[2]**4 - 3 / 5


def raw6(d):
    return (d[0] * d[1] * d[2])**2 + raw4(d) / 22 - 1 / 105


def K4(d):
    return raw4(d) / raw4(d111)


def K6(d):
    return raw6(d) / raw6(d111)


for order, K in ((4, K4), (6, K6)):
    assert abs(sphere_mean(K(sphere))) < 1e-10
    assert abs(K(ring).mean() - eval_legendre(order, 0)) < 1e-10
assert abs(sphere_mean(K4(sphere) * K6(sphere))) < 1e-10


def volume_scale(K, c):
    """Factor that restores the volume of the free-electron sphere."""
    return sphere_mean((1 + c * K(sphere))**3) ** (-1 / 3)


def belly_frequency(K, c):
    return F * volume_scale(K, c)**2 * np.mean((1 + c * K(ring))**2)


# First-order area law against the finite distortion
for order, K in ((4, K4), (6, K6)):
    h = 1e-4
    slope = (belly_frequency(K, h) - belly_frequency(K, -h)) / (2 * h * F)
    assert abs(slope - 2 * eval_legendre(order, 0)) < 1e-5

c6 = brentq(lambda c: belly_frequency(K6, c) - F_measured, 0, 0.2)
scale6 = volume_scale(K6, c6)
r111, r100, r110 = [scale6 * (1 + c6 * K6(d)) for d in (d111, d100, d110)]
F_l4 = belly_frequency(K4, c6)
assert F_l4 > F > F_measured
assert r111 > 1 and r100 > 1 and r110 < 1


# Open surface of the same volume: half-filled nearest-neighbour fcc s band
# Coordinates are x = a*k/2; occupied states have band_sum above the cut
def band_sum(x):
    cx, cy, cz = np.cos(x[0]), np.cos(x[1]), np.cos(x[2])
    return cx * cy + cy * cz + cz * cx


def half_filling_cut(points):
    g = (np.arange(points) + 0.5) * np.pi / points
    return np.median(band_sum((g[:, None, None], g[None, :, None],
                               g[None, None, :])))


cut = half_filling_cut(120)
assert abs(cut - half_filling_cut(91)) < 3e-3  # grid convergence
L_point = np.full(3, np.pi / 2)
assert band_sum(L_point) > cut  # L is occupied, so the necks are open


def section_frequency(centre, r_low, r_high):
    radii = [brentq(lambda r: band_sum(centre + r * d) - cut, r_low, r_high)
             for d in ring.T]
    area = np.pi * np.mean(np.square(radii)) * (2 / a)**2
    return hbar * area / (2 * np.pi * e)


F_band_belly = section_frequency(np.zeros(3), 0.5, 3.0)
F_band_neck = section_frequency(L_point, 0.0, 1.2)


# Damping factors, tested by averaging the oscillation over the broadening
def thermal_X(T):
    return 2 * np.pi**2 * kB * T * mass_ratio * me / (hbar * e * B)


X1, X300 = thermal_X(1.0), thermal_X(300.0)
R_1K = X1 / np.sinh(X1)
t = kB * 1.0 * mass_ratio * me / (hbar * e * B)
R_integral = 2 * quad(lambda z: np.cos(2 * np.pi * t * z)
                      / (4 * np.cosh(z / 2)**2), 0, 60, limit=200)[0]
assert abs(R_1K - R_integral) < 1e-7
log_R300 = (np.log(2 * X300) - X300) / np.log(10)

r_c = hbar * kF / (e * B)
log_scatter = -np.pi * r_c / mean_free_path / np.log(10)
path_needed = np.pi * r_c / np.log(10)
width = r_c / path_needed / 2  # level half-width over level spacing
D_integral = quad(lambda z: 2 * width / np.pi / (z**2 + width**2), 0, np.inf,
                  weight="cos", wvar=2 * np.pi)[0]
assert abs(D_integral - np.exp(-np.pi * r_c / path_needed)) < 1e-5

F_cold = F / (1 - contraction)**2
B_break = me * gap**2 / (hbar * e * EF)
ratio = F_measured / F

print(f"cubic edge a (rough input): {a*1e9:.3f} nm")
print(f"electron density n: {n*1e-27:.2f} nm^-3")
print(f"Fermi wavenumber kF: {kF*1e-9:.3f} nm^-1")
print(f"Fermi energy EF: {EF/e:.3f} eV")
print(f"central section area: {np.pi*kF**2*1e-18:.1f} nm^-2")
print(f"free-electron frequency F: {F/1e3:.2f} kT")
print(f"F from explicit Landau levels: {F_levels/1e3:.2f} kT")
print(f"box count / expected electrons: {count_ratio:.4f}")
print(f"largest error in lattice orbit quanta: {orbit_error:.1e}")
print(f"measured [111] belly (rough input): {F_measured/1e3:.0f} kT")
print(f"measured / free: {ratio:.4f}")
print(f"deficit: {100*(1-ratio):.1f} %")
print(f"deficit if measured is 58.5 kT: {100*(1-58.5e3/F):.1f} %")
print(f"deficit if measured is 57.5 kT: {100*(1-57.5e3/F):.1f} %")
print(f"rms belly radius / kF: {np.sqrt(ratio):.4f}")
print(f"electrons per atom if misread as density: {ratio**1.5:.3f}")
print(f"distance to L: {zone_L*1e-9:.3f} nm^-1")
print(f"kF / distance to L: {kF/zone_L:.4f}")
print(f"P4(0): {eval_legendre(4, 0):.4f}")
print(f"P6(0): {eval_legendre(6, 0):.4f}")
print(f"l=6 amplitude that gives the measured belly: {c6:.4f}")
print(f"l=6 shape, radius / kF along [111]: {r111:.3f}")
print(f"l=6 shape, radius / kF along [100]: {r100:.3f}")
print(f"l=6 shape, radius / kF along [110]: {r110:.3f}")
print(f"belly for same amplitude in l=4 form: {F_l4/1e3:.2f} kT")
print(f"s band, band sum at half filling: {cut:.3f}")
print(f"s band, belly frequency: {F_band_belly/1e3:.1f} kT")
print(f"s band, neck frequency: {F_band_neck/1e3:.1f} kT")
print(f"field B (input): {B:.0f} T")
print(f"period in 1/B: {1e6/F:.2f} 1e-6/T")
print(f"field step per oscillation: {1e3*B**2/F:.2f} mT")
print(f"F/B, approximate Landau index: {F/B:.0f}")
print(f"belly mass / electron mass (rough input): {mass_ratio:.1f}")
print(f"thermal X at 1 K: {X1:.3f}")
print(f"thermal factor at 1 K: {R_1K:.3f}")
print(f"log10 of thermal factor at 300 K: {log_R300:.0f}")
print(f"cyclotron radius: {r_c*1e9:.0f} nm")
print(f"mean free path (rough input): {mean_free_path*1e9:.0f} nm")
print(f"log10 of scattering factor: {log_scatter:.1f}")
print(f"mean free path for scattering factor 0.1: {path_needed*1e9:.0f} nm")
print(f"thermal contraction (rough input): {100*contraction:.1f} %")
print(f"free-electron F after contraction: {F_cold/1e3:.2f} kT")
print(f"deficit after contraction: {100*(1-F_measured/F_cold):.1f} %")
print(f"zone-face gap (rough input): {gap/e:.0f} eV")
print(f"breakdown field, order of magnitude: {B_break/1e3:.0f} kT")
print("tests ok")
```

Printed output:

```
cubic edge a (rough input): 0.361 nm
electron density n: 85.02 nm^-3
Fermi wavenumber kF: 13.604 nm^-1
Fermi energy EF: 7.051 eV
central section area: 581.4 nm^-2
free-electron frequency F: 60.90 kT
F from explicit Landau levels: 60.90 kT
box count / expected electrons: 0.9993
largest error in lattice orbit quanta: 1.2e-03
measured [111] belly (rough input): 58 kT
measured / free: 0.9523
deficit: 4.8 %
deficit if measured is 58.5 kT: 3.9 %
deficit if measured is 57.5 kT: 5.6 %
rms belly radius / kF: 0.9759
electrons per atom if misread as density: 0.929
distance to L: 15.073 nm^-1
kF / distance to L: 0.9025
P4(0): 0.3750
P6(0): -0.3125
l=6 amplitude that gives the measured belly: 0.0754
l=6 shape, radius / kF along [111]: 1.074
l=6 shape, radius / kF along [100]: 1.041
l=6 shape, radius / kF along [110]: 0.930
belly for same amplitude in l=4 form: 64.09 kT
s band, band sum at half filling: -0.229
s band, belly frequency: 61.1 kT
s band, neck frequency: 5.0 kT
field B (input): 10 T
period in 1/B: 16.42 1e-6/T
field step per oscillation: 1.64 mT
F/B, approximate Landau index: 6090
belly mass / electron mass (rough input): 1.4
thermal X at 1 K: 2.057
thermal factor at 1 K: 0.535
log10 of thermal factor at 300 K: -265
cyclotron radius: 895 nm
mean free path (rough input): 40 nm
log10 of scattering factor: -30.5
mean free path for scattering factor 0.1: 1222 nm
thermal contraction (rough input): 0.3 %
free-electron F after contraction: 61.27 kT
deficit after contraction: 5.3 %
zone-face gap (rough input): 5 eV
breakdown field, order of magnitude: 31 kT
tests ok
```
